\section*{Moire Wannier functions and screened interaction parameters, with convergence errors}

\section{From a plane-wave band to interaction parameters}

A diagonalization routine returns each Bloch state with an arbitrary phase. If such states are summed over the moire Brillouin zone as they come, the result is an orthonormal orbital spread over the whole simulation cell, and its ``onsite repulsion'' depends on the size of that cell. A second error survives even with a well localized orbital. For an ungated Coulomb interaction the $q=0$ term diverges, and dropping it gives $U=79.4$ meV on a $6\times6$ mesh in the example below, where the infinite-system value is $92.0$ meV. The phases and the long-range interaction therefore need separate treatment, each with its own error estimate.

\subsection{The band and its plane waves}

Consider one hole in one layer, with energy counted upward, effective mass $m^*$ and
\begin{equation}
H=\frac{p^2}{2m^*}+V(\mathbf r),\qquad
V=-2V_0\sum_{j=1}^{3}\cos(\mathbf b_j\cdot\mathbf r+\phi).
\end{equation}
The vectors $\mathbf b_j$ have length $b=4\pi/(\sqrt3a)$, lie at $120^\circ$ to each other and sum to zero. The period is $a$ and the cell area is $\Omega=\sqrt3a^2/2$. Take $N^2$ wave vectors $\mathbf k$, including $\mathbf k=0$, and normalize over $N^2$ cells:
\begin{equation}
\psi_{\mathbf k}=\frac{1}{N\sqrt\Omega}\sum_{\mathbf G}
c_{\mathbf G}(\mathbf k)e^{i(\mathbf k+\mathbf G)\cdot\mathbf r}.
\end{equation}
Writing each cosine as two exponentials gives
\begin{equation}
H_{\mathbf G\mathbf G'}=\frac{\hbar^2|\mathbf k+\mathbf G|^2}{2m^*}
\delta_{\mathbf G\mathbf G'}+V_{\mathbf G-\mathbf G'},\qquad
V_{\pm\mathbf b_j}=-V_0e^{\pm i\phi}.
\end{equation}
Keeping the waves with $|\mathbf k+\mathbf G|$ below a cutoff preserves the rotations and reflections of $V$, and also time reversal, because each condition depends on a length alone.

Near $\mathbf r=0$, put $x_j=\mathbf b_j\cdot\mathbf r$ and use $\cos(x_j+\phi)\simeq\cos\phi-x_j\sin\phi-\tfrac12x_j^2\cos\phi$. The linear terms cancel because $\sum_j\mathbf b_j=0$, and $\sum_jx_j^2=\tfrac32b^2r^2$. Hence
\begin{equation}
V\simeq-6V_0\cos\phi+\tfrac32V_0\cos\phi\,b^2r^2 .
\end{equation}
Equating the last term to $\tfrac12m^*\omega^2r^2$ and inserting $b^2=16\pi^2/(3a^2)$ gives
\begin{equation}
\omega=\frac{4\pi}{a}\sqrt{\frac{V_0\cos\phi}{m^*}},\qquad
\ell^2=\frac{\hbar}{m^*\omega}.
\end{equation}
The oscillator ground state $g\propto e^{-r^2/2\ell^2}$ serves as a trial orbital. One orbital per cell suffices while this well is clearly the deepest. At $\phi=\pi/3$ a second threefold point, where the three phases $x_j$ equal $-2\pi/3$ modulo $2\pi$, has the same energy. Two orbitals per cell are then needed.

\subsection{Fixing the phases}

Choose the phase of every $\psi_{\mathbf k}$ so that $\langle g|\psi_{\mathbf k}\rangle>0$, and define
\begin{equation}
w_{\mathbf R}(\mathbf r)=\frac1N\sum_{\mathbf k}
e^{-i\mathbf k\cdot\mathbf R}\psi_{\mathbf k}(\mathbf r).
\label{eq:w}
\end{equation}
Since $\langle g|w_0\rangle=N^{-1}\sum_{\mathbf k}\langle g|\psi_{\mathbf k}\rangle$, and the real part of each term is largest when that term is positive, this choice maximizes $\mathrm{Re}\langle g|w_0\rangle$. The Hamiltonian and $g$ are real, so the choice also gives $\psi_{-\mathbf k}=\psi_{\mathbf k}^*$. Terms at $\pm\mathbf k$ then combine to a real $w$.

Two conditions together ensure exponential localization: a gap to the next band at every $\mathbf k$, and a nonzero trial overlap at every $\mathbf k$. The first makes the band projector analytic in $\mathbf k$. The second lets the projected trial state be normalized without a singularity. The Bloch state is then analytic and periodic in $\mathbf k$, so its Fourier coefficients, which are the values of $w$ at growing distance, decay exponentially. A band with nonzero Chern number admits no such smooth periodic choice, so the overlap must vanish somewhere.

The finite mesh has a precise effect. Let $w$ be the infinite-mesh function, so that $\psi_{\mathbf k}=N^{-1}\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}w(\mathbf r-\mathbf R)$. Substitution in (\ref{eq:w}) at $\mathbf R=0$ gives
\begin{align}
w_N(\mathbf r)&=\sum_{\mathbf R}w(\mathbf r-\mathbf R)
\frac1{N^2}\sum_{\mathbf k}e^{i\mathbf k\cdot\mathbf R}\nonumber\\
&=\sum_{\mathbf L}w(\mathbf r-N\mathbf L),
\end{align}
because the phase average is one when $\mathbf R=N\mathbf L$, with $\mathbf L$ a lattice vector, and zero otherwise. The mesh error of the orbital, $w_N-w$, is thus the sum of the tails of its distant copies.

The hopping matrix element follows from the same phases:
\begin{equation}
T_1=\langle w_0|H|w_{\mathbf a_1}\rangle
=\frac1{N^2}\sum_{\mathbf k}E_{\mathbf k}e^{-i\mathbf k\cdot\mathbf a_1}.
\end{equation}

\subsection{The interaction between two gates}

Place grounded metal planes at $z=\pm d$ and the charge at $z=0$, in a medium of dielectric constant $\varepsilon$. For in-plane wave number $q$, the potential of a unit charge $e$ is $A\sinh[q(d-|z|)]$, which vanishes at both gates. In Gaussian units its slope jumps by $-4\pi e/\varepsilon$ at $z=0$, so $-2qA\cosh(qd)=-4\pi e/\varepsilon$. Multiplying the potential at $z=0$ by $e$ gives
\begin{equation}
v(q)=\frac{2\pi e^2}{\varepsilon q}\tanh(qd),\qquad
v(0)=\frac{2\pi e^2d}{\varepsilon}.
\end{equation}
The gates make the $q=0$ term finite. With the pair density $\rho_{ij}=w_iw_j$ and $\rho_{ij}(\mathbf Q)=\int\rho_{ij}e^{-i\mathbf Q\cdot\mathbf r}d^2r$, the integrals are
\begin{align}
(ij|kl)&=\iint\rho_{ij}(\mathbf r)v(\mathbf r-\mathbf r')
\rho_{kl}(\mathbf r')\,d^2r\,d^2r'\nonumber\\
&\simeq\frac1{N^2\Omega}\sum_{\mathbf Q}v(Q)
\rho_{ij}(\mathbf Q)^*\rho_{kl}(\mathbf Q).
\label{eq:sum}
\end{align}
The onsite, neighbour and direct-exchange parameters are
\begin{equation}
U=(00|00),\qquad V_1=(00|11),\qquad X=(01|01).
\end{equation}

The products $w_iw_j$ are formed on a real-space grid and transformed by FFT. The grid must hold twice the wave vectors of $w$. Write a wave vector as $x_1\mathbf b_1+x_2\mathbf b_2$. Its squared length is $b^2(x_1^2+x_2^2-x_1x_2)\ge\tfrac34b^2x_1^2$. A cutoff of $4.03b$ therefore gives $|x_1|<4.66$, and a product has $|x_1|<9.32$. Twenty points per cell direction resolve $|x_1|<10$, so the products are free of aliasing.

\subsection{What exchange does to a pair of spins}

Equation (\ref{eq:sum}) with equal pair densities is a sum of nonnegative terms, so $X\ge0$. For one hole on each of two sites, the spatial states are $(w_0w_1\pm w_1w_0)/\sqrt2$, with the plus sign for the singlet. The two direct terms average to $V_1$ and the two cross terms give $\pm X$:
\begin{equation}
E_{\rm singlet}=V_1+X,\qquad E_{\rm triplet}=V_1-X.
\end{equation}
Direct exchange favours parallel spins by $2X$. Hopping works against it. The singlet couples to the doubly occupied state $(w_0w_0+w_1w_1)/\sqrt2$. Each of the four products in the matrix element contributes $T_1+A$, where $A=(00|01)$ is the assisted hopping, and the prefactor is $\tfrac12$, so the coupling is $2(T_1+A)$. The doubly occupied state has interaction energy $U+X$, and it lies $U-V_1$ above the singlet. Second-order perturbation theory for this isolated pair gives
\begin{equation}
E_{\rm singlet}-E_{\rm triplet}\simeq
2X-\frac{4(T_1+A)^2}{U-V_1}.
\label{eq:pair}
\end{equation}

\section{Error analysis}

\subsection{Periodic images with gates}

The discrete sum (\ref{eq:sum}) is the interaction of one density with another and all its copies at $N\mathbf L$. To find the error, use the partial-fraction series
\begin{equation}
\frac{\tanh(qd)}q=\frac2d\sum_{n=1,3,\ldots}\frac1{q^2+\kappa_n^2},
\qquad \kappa_n=\frac{n\pi}{2d}.
\end{equation}
The two-dimensional inverse transform of $1/(q^2+\kappa_n^2)$ is $K_0(\kappa_ns)/2\pi$, with $K_0$ the modified Bessel function. Hence
\begin{equation}
v(s)=\frac{2e^2}{\varepsilon d}\sum_{n=1,3,\ldots}K_0(\kappa_ns).
\end{equation}
At large $s$ the first term dominates and decays as $e^{-\kappa s}/\sqrt s$, where $\kappa=\pi/2d$.

For two equal densities centred a distance $\mathbf s$ apart, expand $v$ in the difference of the internal coordinates. Threefold symmetry makes the second moments isotropic, and two densities contribute twice the variance of one. The leading correction is $\tfrac12\langle r^2\rangle\nabla^2v$. Away from the origin $\nabla^2K_0(\kappa s)=\kappa^2K_0(\kappa s)$, so the error in $U$ from distant images is
\begin{equation}
\Delta U\simeq\left(1+\tfrac12\kappa^2\langle r^2\rangle\right)
\sum_{\mathbf L\ne0}v(N|\mathbf L|).
\label{eq:image}
\end{equation}
For $V_1$ the nearest image is at $(N-1)a$ instead of $Na$, so its error is larger on the same mesh.

\subsection{No gates}

As $d\to\infty$, $v(q)=2\pi e^2/(\varepsilon q)$ and the $q=0$ term must be left out. For small $q$, $|\rho_{00}|^2=1-\tfrac12q^2\langle r^2\rangle+\ldots$, so the integrand has nonanalytic terms proportional to $q^{-1}$ and $q$. Let $\delta\propto1/N$ be the mesh spacing. For a homogeneous term $q^s$, the substitution $\mathbf q=\delta\mathbf x$ shows that the difference between integral and sum scales as $\delta^{2+s}$; smooth terms contribute errors that fall faster than any power. Therefore
\begin{equation}
U_N=U-\frac{\alpha}{N}+\frac{\beta}{N^3}+\ldots,\qquad
2U_{2N}-U_N=U-\frac{3\beta}{4N^3}+\ldots
\label{eq:rich}
\end{equation}
The factor in the second formula is $2/8-1=-3/4$.

Exchange behaves differently. Orthogonality gives $\rho_{01}(0)=\int w_0w_1d^2r=0$, so $|\rho_{01}|^2$ starts at order $q^2$. The $q^{-1}$ term is absent, and the error of $X$ starts at $N^{-3}$.

\subsection{Integration in real space}

A second route avoids the lattice sum over $v(Q)$. Define $C(\mathbf s)=\int f(\mathbf r)h(\mathbf r+\mathbf s)d^2r$ for pair densities $f,h$. Then
\begin{equation}
(f|h)=\int_0^\infty s\,ds\int_0^{2\pi}d\theta\,v(s)C(\mathbf s).
\end{equation}
The factor $s$ removes the Coulomb singularity. The interaction itself follows from image charges of alternating sign at heights $2kd$:
\begin{equation}
v(s)=\frac{e^2}\varepsilon\left[\frac1s+
2\sum_{k=1}^{\infty}\frac{(-1)^k}{\sqrt{s^2+4k^2d^2}}\right].
\label{eq:charges}
\end{equation}

\section{Worked example}

Take the round parameters $a=8$ nm, $m^*=0.5m$, $V_0=10$ meV, $\phi=0.3$, $\varepsilon=10$ and $d=10$ nm. With $\hbar^2/m=76.20$ meV\,nm$^2$,
\begin{equation}
\hbar\omega=\frac{4\pi}{8}\sqrt{10\cos(0.3)\frac{76.20}{0.5}}
=59.9\ \mathrm{meV},
\end{equation}
and $\ell=\sqrt{152.4/59.94}=1.595$ nm. Matrix diagonalization on a $12\times12$ mesh with cutoff $4.03b$ gives a band width of $6.34$ meV and a smallest direct gap of $26.2$ meV. The smallest normalized trial overlap on that mesh is $0.956$ to three digits, so both conditions for localization are met at every sampled point. The hopping element is $T_1=-0.727$ meV, and $\langle r^2\rangle=4.42$ nm$^2$. The harmonic value $\ell^2=2.54$ nm$^2$ is much smaller: these wells are not deep enough for the oscillator state to describe the orbital quantitatively.

\subsection{Convergence}

At fixed cutoff $4.03b$, the parameters in meV are
\begin{center}
\begin{tabular}{rrrr}
$N$ & $U$ & $V_1$ & $X$\\
3 & 84.819 & 13.876 & 0.11078\\
6 & 82.197 & 9.847 & 0.10470\\
9 & 82.154 & 9.785 & 0.10470\\
12 & 82.153 & 9.784 & 0.10470
\end{tabular}
\end{center}
At fixed $N=6$, the plane-wave cutoff gives
\begin{center}
\begin{tabular}{rrrr}
cutoff$/b$ & $U$ & $V_1$ & $X$\\
1.53 & 78.538 & 9.913 & 0.14115\\
2.03 & 81.845 & 9.847 & 0.10279\\
3.03 & 82.196 & 9.847 & 0.10469\\
4.03 & 82.197 & 9.847 & 0.10470
\end{tabular}
\end{center}
The two errors have their largest relative effect on different quantities. The smallest cutoff shifts $U$ by $-4.5\%$ and $V_1$ by $0.7\%$ relative to the largest cutoff, but $X$ by $35\%$. Exchange depends on the small product $w_0w_1$, whose positive and negative parts integrate to zero, so a stable $U$ does not certify it. The $N=3$ mesh, in contrast, puts its largest relative error, $42\%$, in $V_1$.

Equation (\ref{eq:image}) accounts for the remaining error at $N=6$. Holding the $12\times12$ density fixed and coarsening the $\mathbf Q$ sum raises $U$ by $0.04375$ meV. Point images give $0.04141$ meV. With $\kappa=\pi/20$ nm$^{-1}$, the spread factor is $1+\tfrac12(0.02467)(4.419)=1.0545$, which gives $0.04367$ meV.

Polar integration of the $N=12$ density, with 100 Gauss--Legendre radii up to 40 nm and 80 angles, gives $U=82.1529$, $V_1=9.7843$ and $X=0.10470$ meV. It uses the same orbital, so it assesses the interaction integral rather than the band calculation. In temperature units, $U/k_B=953$ K, $V_1/k_B=114$ K and $X/k_B=1.21$ K.

\subsection{Reading the interaction parameters}

The gated interaction of two point charges at distance $a$ is $8.94$ meV, which is $0.85$ meV below $V_1$. The second-moment correction explains most of the difference. Since $\nabla^2(1/s)=1/s^3$ in two dimensions, its ungated part is
\begin{equation}
\frac{e^2}{\varepsilon a^3}\frac{\langle r^2\rangle}{2}
=\frac{144.0}{512}\times2.21=0.62\ \mathrm{meV}.
\end{equation}
The gate contribution to the Laplacian and higher moments are left out of this estimate.

Without gates and without the $q=0$ term, $U_6=79.389$ and $U_{12}=85.681$ meV. Equation (\ref{eq:rich}) gives $2(85.681)-79.389=91.973$ meV. Polar integration with the bare $e^2/(\varepsilon s)$ gives $91.997$ meV. Thus $U_{12}$ is still low by $6.3$ meV, while extrapolation leaves $0.024$ meV. The corresponding values of $X$ are $0.104825$ and $0.104826$ meV, as expected from its missing monopole.

The gates lower $U$ from $92.00$ to $82.15$ meV. For an orbital small compared with $d$, set $s=0$ in the image terms of (\ref{eq:charges}). Since $\sum_k(-1)^k/k=-\ln2$, their shift is $-(e^2/\varepsilon d)\ln2=-9.98$ meV, close to the computed $-9.84$ meV. A constant potential has no effect on $X$, because the total charge of $\rho_{01}$ is zero. Gates therefore change $X$ by about $0.1\%$ here, against $11\%$ for $U$.

The assisted hopping is $A=-0.405$ meV, more than half of $T_1$. For the isolated pair, $T_1+A=-1.131$ meV, and (\ref{eq:pair}) gives
\begin{equation}
2(0.1047)-\frac{4(1.131)^2}{82.15-9.78}
=0.2094-0.0707\simeq0.139\ \mathrm{meV}.
\end{equation}
The triplet is lower in this basis of one orbital per site, but that sign is a product of the truncation. Two particles governed by a real, spin-independent Hamiltonian have a nodeless spatial ground state. That state is symmetric under exchange, so the exact ground state of an isolated pair is a singlet. Higher orbitals let the two holes avoid each other, and they must reverse the sign found here; with $U$ larger than the band gap they cannot be neglected. The estimate shows only that bare $2X$ can exceed the hopping term within the lowest band. It does not give the ordering of the true pair, nor the magnetic order of a lattice, where other sites also contribute to hopping and exchange.

\subsection{Gauge dependence and the deep-well limit}

A different smooth phase, $\psi_{\mathbf k}\to e^{i\theta(\mathbf k)}\psi_{\mathbf k}$, mixes $w_0$ with orbitals on other sites and can change all three parameters. Making $\psi_{\mathbf k}(0)$ positive instead of $\langle g|\psi_{\mathbf k}\rangle$ nevertheless gives the same $U$, $V_1$ and $X$ to every digit shown above. Symmetry explains part of this agreement. Time reversal makes the relative phase odd, $\theta(-\mathbf k)=-\theta(\mathbf k)$. A reflection of the potential sends $\mathbf a_1$ to $-\mathbf a_1$ and leaves both trial conditions unchanged. The Fourier coefficient of $\theta$ at $\mathbf a_1$ must then be both odd and even under $\mathbf a_1\to-\mathbf a_1$, so it vanishes. Rotation extends this to all nearest neighbours. The first allowed term is at distance $\sqrt3a$; that it is negligible between these two gauges is a numerical finding. Neither gauge is claimed to minimize the spread for general $\phi$.

In deep wells, $|w|^2\to e^{-r^2/\ell^2}/(\pi\ell^2)$, whose transform is $e^{-q^2\ell^2/4}$. Without gates,
\begin{equation}
U\to\frac{e^2}{\varepsilon}\int_0^\infty e^{-q^2\ell^2/2}dq
=\sqrt{\frac\pi2}\frac{e^2}{\varepsilon\ell}.
\end{equation}
Raising $V_0$ to 1000 meV, with the other band parameters fixed, gives $353.5$ meV by diagonalization on a $3\times3$ mesh with cutoff $10.03b$ and polar integration. The formula gives $357.9$ meV, which is $1.3\%$ higher. At $V_0=10$ meV it gives $113$ meV against $92.0$ meV, an overestimate of $23\%$.

\subsection{Use for real moire semiconductors}

Periods of several nanometres, masses near half the electron mass and potentials of order 10 meV are roughly the scales of semiconductor moire bilayers; a gate distance of 10 nm is on the short side. The one-layer model with a real Hamiltonian fits heterobilayers in which the hole stays in one layer; twisted homobilayers, whose bands can carry a Chern number in each valley, need a two-layer model. The result is sensitive to the environment: at fixed orbital and $d$, halving $\varepsilon$ doubles every interaction integral. Real layers also have thickness. If two charges have mean vertical separation $\bar z$, the factor $e^{-q\bar z}\simeq1-q\bar z$ lowers $U$ by $(2\pi e^2\bar z/\varepsilon)\int w^4d^2r$. The computed orbital has $\int w^4d^2r=0.0426$ nm$^{-2}$. For an illustrative $\bar z=0.2$ nm the first-order reduction is $2\pi\times144\times0.2\times0.0426=7.7$ meV, or $9\%$ of $U$; keeping the full factor $e^{-q\bar z}$ in the ungated kernel gives $7.2$ meV. A more serious limitation is that $U=82$ meV exceeds the $26$ meV band gap. Interactions can then mix higher bands and reshape the orbital. The values here are bare parameters of the lowest band, and a quantitative many-body model must include those bands or their screening.
